# Finite-size correction for vertical transitions of charged defects

**Q:** A charged defect in a periodic supercell interacts with its images, and I correct for that by dividing a Madelung energy by a permittivity. In an optical transition the ions stand still. Should I not simply use the high-frequency permittivity throughout?

**A:** That must come from the energy, so let us fix the process first. The defect has charge $q$, and the ions have relaxed around it to positions $R_q$: in the infinite crystal for the isolated defect, in the periodic cell for the supercell. The charge then changes by $\Delta q$ while the ions stay at $R_q$. The electron removed or added is exchanged with a band edge, a reservoir outside the cell, so it has no image energy. We want

$$C=[E(q+\Delta q;R_q)-E(q;R_q)]_{\rm isolated}-[\ldots]_{\rm supercell}.$$

I use Hartree atomic units, write $\epsilon_s$ for the static relative permittivity (ions and electrons respond) and $\epsilon_\infty$ for the electronic one, and take a cubic cell of side $L$, volume $V=L^3$. The host is an insulator that responds linearly, and the defect charge is localized well inside the cell.

**Q:** Start with the images, without any host. A periodic array of charges has infinite energy.

**A:** A uniform background neutralizes each cell, and we set the average potential to zero. The potential of unit charges at the lattice points $\mathbf R$ is then

$$\phi(\mathbf r)=\frac{4\pi}{V}\sum_{\mathbf G\ne0}\frac{e^{i\mathbf G\cdot\mathbf r}}{G^2}.$$

The images and background give $\psi=\lim_{r\to0}[\phi(\mathbf r)-1/r]$ at a charge. Split $1/G^2$ into $e^{-G^2/4\eta^2}/G^2$ and the rest. The rest, times $4\pi$, is the Fourier transform of $\mathrm{erfc}(\eta r)/r$, whose value at $G=0$ is $\pi/\eta^2$. Poisson's formula turns its sum over all $\mathbf G$ into a sum over $\mathbf R$, and the missing $G=0$ term is subtracted. At the origin, $[\mathrm{erfc}(\eta r)-1]/r\to-2\eta/\sqrt\pi$. Hence

$$\psi=\sum_{\mathbf R\ne0}\frac{\mathrm{erfc}(\eta R)}{R}+\frac{4\pi}{V}\sum_{\mathbf G\ne0}\frac{e^{-G^2/4\eta^2}}{G^2}-\frac{2\eta}{\sqrt\pi}-\frac{\pi}{\eta^2V}.\tag{1}$$

For $\eta=\sqrt\pi/L$ the last two terms give $-3/L$. The rapidly converging sums raise this to $\psi=-\alpha/L$ with $\alpha=2.8373$. In a cube the attraction to the background outweighs the repulsion from the images, so $\psi$ is negative. The sign depends on the cell shape: for a $1\times1\times4$ cell $\psi$ is positive.

**Q:** Now put in the host. Where do two permittivities enter?

**A:** Through two sets of coordinates. Let $p$ be the electronic polarization coordinates and $u$ the ionic displacements. To second order,

$$E=\mu Q+\tfrac12A_0Q^2+Q\,d\!\cdot\!p+Q\,b_0\!\cdot\!u+\tfrac12p\!\cdot\!Mp+p\!\cdot\!Nu+\tfrac12u\!\cdot\!K_0u .$$

Here $Q$ is the defect charge and $\mu$ a constant that depends on the cell size only at order $1/V$. The electrons always follow, so $\partial E/\partial p=0$ gives $p=-M^{-1}(Qd+Nu)$. Putting this back replaces the terms containing $p$ by $-\tfrac12(Qd+Nu)\!\cdot\!M^{-1}(Qd+Nu)$. Collecting powers of $Q$ and $u$,

$$E(Q,u)=\mu Q+\tfrac12AQ^2+Q\,b\!\cdot\!u+\tfrac12u\!\cdot\!Ku,\tag{2}$$

with $A=A_0-d\!\cdot\!M^{-1}d$, $b=b_0-N^{T}M^{-1}d$ and $K=K_0-N^{T}M^{-1}N$. Thus $A$ describes a charge screened by electrons alone.

If the ions relax too, $\partial E/\partial u=0$ gives $u_Q=-QK^{-1}b$. Then $Qb\cdot u_Q=-Q^2b\cdot K^{-1}b$ and $\tfrac12u_Q\cdot Ku_Q=+\tfrac12Q^2b\cdot K^{-1}b$, so

$$E_{\min}(Q)=\mu Q+\tfrac12BQ^2,\qquad B=A-b\!\cdot\!K^{-1}b.\tag{3}$$

$B$ describes a charge screened by electrons and ions.

**Q:** In the vertical step the ions do not move. I would expect $A$ everywhere.

**A:** They do not move, but they have moved already. Subtract (2) at the same $u_q$; the term in $u\cdot Ku$ cancels:

$$\Delta E=\mu\Delta q+\tfrac12A(2q\Delta q+\Delta q^2)+\Delta q\,b\!\cdot\!u_q
=\mu\Delta q+\Delta q\,(Aq+b\!\cdot\!u_q)+\tfrac12A\Delta q^2 .$$

Since $b\cdot u_q=-q\,b\cdot K^{-1}b$, the bracket is $Bq$, and

$$\Delta E=\mu\Delta q+B\,q\Delta q+\tfrac12A\,\Delta q^2.\tag{4}$$

The added charge enters a potential that the initial charge and its displaced ions have already set up. That potential is statically screened. Only the response to the added charge itself lacks the ions.

**Q:** You have named $A$ and $B$, but I have not seen a permittivity, let alone a $1/L$.

**A:** Consider either coefficient, with permittivity $\epsilon$. At long wavelength the displacement field obeys $i\mathbf k\cdot\mathbf D=4\pi\rho$, with $\mathbf D=\epsilon\mathbf E$ and $\mathbf E=-i\mathbf k\phi$. Hence $\phi=4\pi\rho/(\epsilon k^2)$. The coefficient is therefore a sum $V^{-1}\sum_{\mathbf k\neq0}f(\mathbf k)$ over the supercell's wave vectors in the primitive Brillouin zone, where $f\to4\pi/(\epsilon k^2)+$ bounded terms. Short-wavelength components are folded into $f$; those that fold onto $\mathbf k=0$ contribute at order $1/V$. For an isolated defect the sum becomes an integral.

We need the sum minus the integral. For the singular part take $4\pi e^{-s^2k^2}/(\epsilon k^2)$ over all wave vectors, with $s$ a fixed length. Set $s=1/(2\eta)$ in (1) and solve for the reciprocal sum. The corresponding integral is

$$\int\!\frac{d^3k}{(2\pi)^3}\frac{4\pi e^{-s^2k^2}}{k^2}=\frac2\pi\int_0^\infty e^{-s^2k^2}dk=\frac1{\sqrt\pi\,s}=\frac{2\eta}{\sqrt\pi},$$

which cancels the corresponding term. With $\pi/\eta^2=4\pi s^2$,

$$\frac1V\sum_{\mathbf k\ne0}\frac{4\pi e^{-s^2k^2}}{k^2}-\int(\ldots)=\psi+\frac{4\pi s^2}{V}-\sum_{\mathbf R\ne0}\frac{\mathrm{erfc}(R/2s)}{R}.\tag{5}$$

The last sum is exponentially small for $L\gg s$. So the singular part yields $\psi/\epsilon$, plus order $L^{-3}$.

**Q:** And the bounded part? A function can be bounded and still depend on the direction from which $\mathbf k$ approaches zero.

**A:** It does, in a crystal. By Poisson's formula the error of a mesh sum is the function's Fourier transform summed over $\mathbf R\ne0$, apart from the excluded point, which has weight $1/V$. A smooth periodic function has a rapidly decaying transform. A purely directional term, of degree zero in $k$, has a transform falling as $R^{-3}$, and the supercell vectors scale with $L$, so it gives $L^{-3}$. Its angular average belongs to the smooth part, which leaves a finite lattice sum. A term of degree $-1$ would give $L^{-2}$. In an insulator the terms of $f$ at small $\mathbf k$ are ratios of polynomials in the components of $\mathbf k$, so such a term would be odd in $\mathbf k$, whereas $f(-\mathbf k)=f(\mathbf k)$. Therefore

$$A_L-A_{\rm iso}=\frac{\psi}{\epsilon_\infty}+O(L^{-3}),\qquad B_L-B_{\rm iso}=\frac{\psi}{\epsilon_s}+O(L^{-3}).$$

Inserting these in (4), with the opposite sign because $C$ is isolated minus supercell, and $\psi=-\alpha/L$,

$$C=\frac{\alpha}{L}\left[\frac{q\Delta q}{\epsilon_s}+\frac{\Delta q^2}{2\epsilon_\infty}\right]+O(L^{-3}).\tag{6}$$

**Q:** Suppose the final state is neutral. It has no charge to interact with its images, so its own correction should vanish.

**A:** The initial state needs $+\alpha q^2/(2\epsilon_sL)$, from (3). Adding (6) gives the final-state correction

$$C_f=\frac{\alpha}{2L}\left[\frac{q^2}{\epsilon_s}+\frac{2q\Delta q}{\epsilon_s}+\frac{\Delta q^2}{\epsilon_\infty}\right].$$

For $\Delta q=-q$ it is $(\alpha q^2/2L)(1/\epsilon_\infty-1/\epsilon_s)$, positive when $\epsilon_s>\epsilon_\infty$. The defect is neutral, but the ions remain displaced as if it were charged. Their polarization has a long-range field, and that field interacts with its periodic copies.

There are two useful limits. If $\epsilon_s=\epsilon_\infty=\epsilon$, the correction (6) becomes $\alpha[(q+\Delta q)^2-q^2]/(2\epsilon L)$, the difference of two ordinary charged-defect corrections. If $q=0$, the cross term vanishes and your first proposal, $\epsilon_\infty$ alone, is right.

**Q:** After the transition the ions relax. Does that energy need a correction as well?

**A:** Yes. Subtract $E_{\min}(q+\Delta q)$ from the vertical final energy:

$$\tfrac12Bq^2+Bq\Delta q+\tfrac12A\Delta q^2-\tfrac12B(q+\Delta q)^2=\tfrac12(A-B)\Delta q^2 .$$

The correction to this relaxation energy is $(\alpha\Delta q^2/2L)(1/\epsilon_\infty-1/\epsilon_s)$, whatever $q$ is. In a polar host a cubic supercell makes it too small.

**Q:** Your argument replaces a crystal by its long-wavelength limit. Does a lattice of discrete dipoles agree?

**A:** Take a simple cubic lattice of constant $a$, with an electronic dipole at each corner and an ionic dipole at each body centre. Their restoring constants are 2.0 and 3.0 $e^2/a^3$. All charges and dipoles are Gaussians of standard deviation $0.3a$. The Coulomb energy includes each dipole's self-energy, which adds 3.48 $e^2/a^3$ to its stiffness; without it this lattice would be unstable. Minimizing the energy in a uniform macroscopic field gives $\epsilon_s=10.98$ with both dipoles free and $\epsilon_\infty=5.55$ with the ionic ones held.

Now place a charge on one corner of a supercell. Solve the linear equations for all dipoles, freeze the ionic ones, change the charge, and solve for the electronic ones again. I did this for $L/a=6,8,10,12$ and fitted the vertical energy by a constant plus terms in $1/L$, $1/L^3$ and $1/L^5$. The $1/L$ coefficients, in $e^2$, should be minus those of the correction (6):

| $q,\ \Delta q$ | fitted | from (6) | $\epsilon_\infty$ in both terms |
|---|---|---|---|
| $-1,+1$ | 0.004 | 0.003 | 0.256 |
| $0,-1$ | −0.255 | −0.256 | −0.256 |
| $+1,+1$ | −0.513 | −0.514 | −0.767 |
| $+2,-1$ | 0.262 | 0.261 | 0.767 |

The fit and (6) differ by about 0.001 $e^2$ at most; I attribute this to the powers of $1/L$ left out of the fit. Where $q\ne0$, using $\epsilon_\infty$ in the cross term misses by at least 0.25 $e^2$. For $q=\Delta q=1$ the fitted isolated limit is 0.7925 $e^2/a$. At $L=6a$ the raw energy is 0.7081 and the corrected one 0.7938; at $L=12a$ they are 0.7498 and 0.7926. Here $\epsilon_s$ is close to $2\epsilon_\infty$, so the table barely separates $q\Delta q/\epsilon_s$ from $q\Delta q/(2\epsilon_\infty)$. Restoring constants 6.0 and 2.0 give $\epsilon_s=8.51$ and $\epsilon_\infty=2.86$; a fit over $L/a=16$ to 36 then gives $-0.1628$ for $q=-1$, $\Delta q=+1$, equal to the value from (6), where the other form gives zero. The model is itself linear, so it supports the treatment of long-range fields, not the assumption of linear response.

**Q:** Give me a case from a power device, in eV.

**A:** Take carbon on a nitrogen site in GaN, an acceptor used to make transistor buffers resistive. Rough inputs are $\epsilon_s=9.8$, $\epsilon_\infty=5.3$ and lattice constants 0.319 and 0.519 nm. A nearly cubic 96-atom cell has edges 0.957, 1.105 and 1.038 nm, hence $L=V^{1/3}=1.032$ nm. With $e^2/(4\pi\epsilon_{\rm vac})=1.440$ eV nm, where $\epsilon_{\rm vac}$ is the vacuum permittivity,

$$\frac{\alpha e^2}{4\pi\epsilon_{\rm vac}L}=\frac{2.837\times1.440}{1.032}\ \text{eV}=3.96\ \text{eV}.$$

In absorption the negative acceptor gives an electron to the conduction-band edge, so $q=-1$ and $\Delta q=+1$:

$$C_{\rm abs}=-\frac{3.96}{9.8}+\frac{3.96}{2\times5.3}=-0.404+0.374=-0.03\ \text{eV}.$$

The zero-phonon energy compares two relaxed states, neutral minus negative, so its correction is $-3.96/(2\times9.8)=-0.20$ eV. Emission starts from the neutral geometry. The photon energy is the neutral energy plus the band-edge electron, minus the negative state's energy; its correction is minus (6) with $q=0$, or $-0.37$ eV.

**Q:** The absorption correction nearly vanishes. May I leave it out for other acceptors too?

**A:** For a neutral final state (6) is $(\alpha q^2/L)[1/(2\epsilon_\infty)-1/\epsilon_s]$, which vanishes at $\epsilon_s=2\epsilon_\infty$. Here 9.8 lies close to 10.6, so the cancellation belongs to these permittivities and to a neutral final state. It holds for any localized step from charge $\pm1$ to neutral in this host, but $q=-2$, $\Delta q=+1$ needs $-0.43$ eV. With $\epsilon_s=8.9$ and $\epsilon_\infty=5.35$ the absorption correction would be $-0.07$ eV. Using one permittivity for both terms would give $-0.20$ eV (static) or $-0.37$ eV (high-frequency). Absorption and emission lie 0.17 eV above and below the zero-phonon correction, which is the relaxation correction found above.

In a 360-atom cell with $L=1.603$ nm, the absorption, zero-phonon and emission corrections are $-0.02$, $-0.13$ and $-0.24$ eV. Emission therefore still needs a sizeable correction in the larger cell.

**Q:** GaN is hexagonal and your cell is not a cube.

**A:** With principal permittivities $\epsilon_i$, substitute $x_i=\sqrt{\epsilon_i}\,x_i'$ in $\sum_i\epsilon_i\partial_i^2\phi=-4\pi\delta(\mathbf r)$. The left side becomes $\nabla'^2\phi$, and the delta function acquires $1/\sqrt{\epsilon_1\epsilon_2\epsilon_3}$. So one evaluates (1) for the cell with edges divided by $\sqrt{\epsilon_i}$, and multiplies by that factor. The results replace $\psi/\epsilon_s$ and $\psi/\epsilon_\infty$. Rough tensors, 9.5 across and 10.4 along the hexagonal axis for the static part, 5.25 and 5.4 for the electronic part, change the three 96-atom corrections by at most 0.002 eV. One effect lies outside a permittivity tensor. GaN is piezoelectric, so relaxed strain adds a direction-dependent part to the static screening at the same order $1/k^2$. If the static values above are at clamped strain, rough constants ($e_{33}=0.65$ to $1.27$, $e_{31}=-0.33$ to $-0.55$, $e_{15}=-0.3$ to $-0.4$ C/m²; $C_{11},C_{13},C_{33},C_{44}=390,106,398,105$ GPa) move the absorption correction by a further $+0.003$ to $+0.006$ eV and the zero-phonon one by half as much. With $e_{33}=1.27$, $e_{31}=-0.35$ and $e_{15}=+0.33$ C/m² the absorption shift would be 0.011 eV. The dipole lattice has no acoustic modes and does not test this.

**Q:** What moves the numbers more than that?

**A:** First, the size of the charge. A Gaussian charge $Q$ with standard deviation $s$ has $\langle r^2\rangle=3s^2$, and (5) adds $\tfrac12Q^2\,4\pi s^2/(\epsilon V)=2\pi Q^2\langle r^2\rangle/(3\epsilon V)$ to the supercell energy. An assumed root-mean-square radius of 0.15 nm gives 0.012 eV for emission in the small cell. This is a continuum estimate of the size only, because the wave-vector dependence of the screening enters at the same order. In the dipole lattice the $L^{-3}$ coefficient of $\tfrac12A$ is 0.16 to 0.17 $e^2a^2$ against 0.102 from this formula, and that of $\tfrac12B$ is $-0.027$ against $+0.052$. Short-range potential alignment is also of order $L^{-3}$: a localized potential with volume integral $S$ shifts the cell average by $S/V$. I have not evaluated it for this defect. If the added charge spreads through the cell, the expansion fails.

Second, the permittivities should be those of the electronic-structure method that supplied the energies. Raising $\epsilon_\infty$ by 10%, with all else fixed, moves the absorption correction by $-0.034$ eV, slightly more than its own value. The near cancellation makes its relative accuracy poor, though the absolute change is modest.

**Q:** And in an operating transistor?

**A:** The correction removes an artefact of the calculation; device conditions change the physical transition as well. If heating raised $\epsilon_s$ by 3%, the isolated term $Bq\Delta q$ would change: for a Gaussian charge of root-mean-square radius 0.15 nm in a continuum, absorption moves by about $+0.03$ eV. Re-evaluating (6) with the larger value does not capture this; that shift, 0.012 eV for 96 atoms and 0.008 eV for 360, vanishes as $1/L$. Free carriers turn $1/r$ into $e^{-r/\lambda}/r\simeq1/r-1/\lambda$ near the defect. At $10^{16}$ cm⁻³ and 300 K the Debye length $\lambda$ is 37 nm, and the energy scale $e^2/(4\pi\epsilon_{\rm vac}\epsilon_s\lambda)$ is 0.004 eV. A Debye sphere then holds only about two carriers, so this gives the scale and no more. Their plasma energy is only about 0.003 eV, so, like the ions, they screen the initial charge but not the charge added in a vertical step. A resistive buffer holds far fewer carriers than this.

We also assumed zero field. A carrier of mass $m$ in field $F$ penetrates the barrier by a length $d$ for which $eFd\sim\hbar^2/(2md^2)$. The absorption edge is thus blurred over about $eFd=(\hbar^2e^2F^2/2m)^{1/3}$. At 1 MV/cm, a high field of the order met in blocking GaN devices, and with a rough mass of 0.2 electron masses, this is 0.12 eV. That is the scale for a sharp level. A deep level is already broadened by phonons, which hides much of it: with an assumed Gaussian broadening of standard deviation 0.10 to 0.17 eV and a square-root band edge, the field lowers the point where absorption reaches 1% of its value 0.5 eV above the edge by 0.04 to 0.02 eV. The shift is confined to the far tail: at the 10% point it is only about 0.003 eV. At 2 MV/cm the 1% point moves by 0.10 to 0.06 eV. A larger supercell will not remove it. The square-root edge also ignores the attraction $-(1/\epsilon_\infty-1/\epsilon_s)/r$ that the frozen ions exert on the released electron, whose hydrogenic binding energy for this mass is 0.02 eV.
